The first commutator in the Magnus convergence bound

1. Conventions and the assumption

I take U(t) to solve dU/dt = A(t)U with U(0) = 1 on an interval 0 ≤ t ≤ T. Here A(t) is a piecewise continuous finite matrix, and for a Hamiltonian H(t) it is A = −iH/ħ. The norm is submultiplicative, ‖XY‖ ≤ ‖X‖‖Y‖, and I write

k(t) = ‖A(t)‖,   K(t) = ∫₀ᵗ k(s) ds.

The result I am examining says that the Magnus series for the exponent Ω in U = exp Ω converges absolutely when

K(T) < ξ = (1/2) ∫₀^(2π) dx / [2 + (x/2)(1 − cot(x/2))] = 1.08687.   (1)

The derivation of this number uses only the norm of A(t). It works on the worst-case assumption that each commutator has the largest size that the norms allow,

‖[X, Y]‖ ≤ 2‖X‖‖Y‖.   (2)

Inequality (2) follows from the triangle inequality and submultiplicativity for any pair of matrices, so the assumption affects the value of the threshold and leaves the truth of (1) untouched. I will drop it for the first commutator of the series, derive the shift of the threshold, and evaluate the shift for a driven pair of protons. To see where the assumption enters I first rebuild (1).

2. The majorant

With ad_Ω X = [Ω, X] and the Bernoulli numbers B₀ = 1, B₁ = −1/2, B₂ = 1/6, …, the Magnus equation is

dΩ/dt = Σⱼ (Bⱼ/j!) (ad_Ω)ʲ A,   Ω(0) = 0,

where j runs from 0 upward. A solution along which ‖ad_Ω‖ < 2π satisfies exp Ω = U. I write Ω = Ω₁ + Ω₂ + …, with Ωₙ of degree n in A, and collect equal degrees. The first term is Ω₁(t) = ∫₀ᵗ A(s) ds, and for n ≥ 2

dΩₙ/dt = Σⱼ (Bⱼ/j!) Σ [Ωₘ, [ … [Ωₚ, A] … ]].   (3)

In (3), j runs from 1 to n − 1. The inner sum runs over all ordered lists of j positive indices m, …, p that add up to n − 1, with p the index in the innermost bracket.

I claim that ‖Ωₙ(t)‖ ≤ wₙK(t)ⁿ, with numbers wₙ that do not depend on A. For n = 1 this holds with w₁ = 1. Suppose it holds below n. Applying (2) j times bounds a nested bracket in (3) by 2ʲ wₘ ⋯ wₚ Kⁿ⁻¹k. The time integral of Kⁿ⁻¹k is Kⁿ/n, so the claim holds at order n with

n wₙ = Σⱼ (2ʲ|Bⱼ|/j!) Σ wₘ ⋯ wₚ.   (4)

To sum this recursion I need the generating function of the |Bⱼ|. The odd Bernoulli numbers beyond B₁ vanish, and the even ones from B₂ onward contribute 1 − (x/2)cot(x/2). For |x| < 2π, therefore,

Σⱼ |Bⱼ| xʲ/j! = 2 + (x/2)(1 − cot(x/2)).

I put x = 2w and call the resulting function

G(w) = 2 + w − w cot w = 1 + w + w²/3 + w⁴/45 + … .

Treating K as an independent variable, I form the majorant w(K) = Σₙ wₙKⁿ. Recursion (4) is the power-series form of

dw/dK = G(w),   w(0) = 0.   (5)

The variables separate, and the inverse of the solution is

K₀(w) = ∫₀ʷ dy / G(y).   (6)

G is positive on 0 ≤ w < π and diverges at w = π. The solution w(K) is thus analytic along the real axis from K = 0 up to K₀(π), where its slope becomes infinite. By Pringsheim's theorem, a power series with nonnegative coefficients and a finite radius of convergence is singular at the positive real point of its circle of convergence. The radius of the majorant is therefore K₀(π), and the substitution x = 2w turns K₀(π) into the integral ξ of (1).

For K < ξ the sum of the norms ‖Ωₙ‖ is at most w(K), which is below π. Then ‖ad_Ω‖ ≤ 2w < 2π, the Bernoulli series converges, and the sum of the Ωₙ solves the Magnus equation. This proves (1).

3. Where the assumption enters

The assumption enters in the step from (3) to (4), where a bracket with j factors of Ω is charged a factor 2ʲ. The innermost of these j uses of (2) reads

‖[Ωₚ, A]‖ ≤ 2wₚKᵖk.

For p = 1 it charges 2Kk for [Ω₁, A]. This commutator drives the second term, since dΩ₂/dt = −(1/2)[Ω₁, A], and through (3) it is passed on to each later term. It also follows from A by a single integration, so I can compute it before knowing anything else about the series.

I define

κ = sup ‖[Ω₁(t), A(t)]‖ / (2k(t)K(t)),   δ = 1 − κ,   (7)

with the supremum taken over those times in the interval at which Kk is not zero. By (2), κ lies between 0 and 1. The derivation of (1) amounts to setting κ = 1, and δ measures how far a given A(t) falls short of that.

Both ends of the range occur. If the values of A at different times commute, κ = 0. For the other end I use the spectral norm, the Pauli matrices and a positive constant a, and let A = −iaσx up to a time t₀ and A = −iaσy afterwards. Just after t₀ the commutator has norm 2a²t₀, which equals 2Kk, so κ = 1. The constant choice A = −iaσx has the same k(t) and has κ = 0. Hence κ is information that k(t) does not contain.

4. The majorant with κ kept

I repeat the induction with one change. Whenever the innermost bracket is [Ω₁, A], I bound it by 2κKk, which (7) permits at each time of the interval. All the other brackets are still bounded by (2). The estimate ‖Ωₙ‖ ≤ wₙKⁿ then holds with w₁ = 1 and the new recursion

n wₙ = Σⱼ (2ʲ|Bⱼ|/j!) Σ wₘ ⋯ zₚ,   (8)

in which the last factor of each product is z₁ = κ for p = 1 and zₚ = wₚ for p ≥ 2. For j = 1 the product consists of zₚ alone.

The generating function of the zₚ is w − δK. The term with j brackets therefore sums to (2ʲ|Bⱼ|/j!) wʲ⁻¹(w − δK). To do the sum over j ≥ 1 I introduce

q(w) = (G(w) − 1)/w = 1 + 1/w − cot w = 1 + w/3 + w³/45 + …,

which is analytic for |w| < π and positive on 0 ≤ w < π. In place of (5) I get

dw/dK = 1 + q(w)(w − δK) = G(w) − δKq(w),   w(0) = 0.   (9)

Matching powers of K gives the first coefficients:

w₂ = κ/2,   w₃ = 5κ/18,   w₄ = κ(8 + 3κ)/72.

At κ = 1 they reduce to 1/2, 5/18 and 11/72, the values that follow from (4).

These three share a factor κ, and the same is true at each higher order. In any product in (8) the last factor is either κ itself or a coefficient wₚ with p ≥ 2, and the remaining factors do not exceed their values at κ = 1. Induction then gives

wₙ(κ) ≤ κ wₙ(1)   for n ≥ 2.   (10)

So the bound on the error made by cutting the series after any order shrinks by at least the factor κ. At κ = 0 all the coefficients beyond w₁ vanish and Ω = Ω₁ for any K. From here on I take κ > 0, that is, 0 ≤ δ < 1.

A common factor in the coefficients would leave the radius of convergence where it was, so (10) does not yet give a new threshold. For that I return to (9). As long as w ≥ K, the bracket w − δK is at least κw and the slope dw/dK is at least 1, which in turn keeps w ≥ K. The solution therefore rises monotonically and reaches π at a finite value of K, which I call ξ(δ). There q diverges while w − δK is at least κπ, so the slope becomes infinite. Before that point the solution is analytic, and its coefficients are nonnegative by (8). Pringsheim's theorem again identifies the end point with the radius of convergence.

The Magnus series thus converges absolutely for K(T) < ξ(δ), and its sum is still a logarithm of U because w stays below π. With w as the independent variable, the new threshold is fixed by

dK/dw = 1 / [G(w) − δKq(w)],   K = 0 at w = 0,   ξ(δ) = K at w = π.   (11)

5. The first correction and its remainder

Equation (11) does not separate, so I expand it in δ. The algebraic identity I need is

1/(G − δKq) = 1/G + δKq/G² + δ²K²q² / [G²(G − δKq)].   (12)

Since K appears on the right of (11) multiplied by δ, the first-order term follows from inserting the unperturbed solution K₀(w) of (6) into the second term of (12). Integration from 0 to π gives

ξ(δ) = ξ + Cδ + O(δ²),

C = ∫₀^π K₀(w) q(w) / G(w)² dw = 0.3183.   (13)

The integrand vanishes at both ends and is positive between them. The threshold therefore moves upward, by the fraction (C/ξ)δ = 0.293 δ to first order. Neither C nor ξ depends on the system, which enters through δ.

To use (13) as a convergence condition I need the sign and size of what it leaves out. The denominator in (11) is at most G, so the solution satisfies K ≥ K₀(w). Because K ≤ w, the denominator is also at least G − δwq = 1 + κwq. Together these give

K₀(w) ≤ K ≤ K₊(w),   K₊(w) = ∫₀ʷ dy / [1 + κy q(y)].

The right side of (11) increases with K, and its denominator stays positive up to K = K₊ because K₊(w) ≤ w. I can therefore insert the two bounds and integrate, which encloses the threshold:

ξ₋ ≤ ξ(δ) ≤ ξ₊,

ξ₋ = ∫₀^π dw / [G(w) − δK₀(w)q(w)],

ξ₊ = ∫₀^π dw / [G(w) − δK₊(w)q(w)].   (14)

The integrands of K₊ and K₀ differ by δyq/[G(1 + κyq)], which is at most δ, so K₊ − K₀ ≤ δw. The ratio q/G is bounded on the whole interval. By (12), both ξ₋ and ξ₊ then equal ξ + Cδ up to terms of order δ², which justifies the remainder written in (13).

The last term of (12) is nonnegative, so ξ₋ ≥ ξ + Cδ for each δ in the range. The first-order formula thus errs on the safe side, and

K(T) < ξ + Cδ   (15)

is itself a sufficient condition for absolute convergence, without any requirement that δ be small.

6. A driven proton pair

My model is a rigid, isolated pair of protons, standing for a water molecule held fixed in an oxide film. I assume a separation r = 0.16 nm, a nuclear g-factor g = 5.6, and an internuclear axis parallel to the static field, which defines z. The numbers below belong to this model.

In the frame rotating with the radio-frequency carrier I keep the secular part of the dipolar coupling and the co-rotating part of the drive, and I take the result as the model Hamiltonian:

H = −ħb(3I₁ᶻI₂ᶻ − I₁·I₂) + ħω e·I,   b = μ₀(gμ_N)² / (4πħr³).

Here I₁ and I₂ are dimensionless spin-1/2 operators, I = I₁ + I₂, and μ_N is the nuclear magneton. The drive amplitude and the detuning combine into a precession at angular frequency ω about the unit vector e. I set the angle β between e and z by cos β = 1/√3, and one cycle lasts T = 2π/ω. The assumed parameters give b/2π = 29.5 kHz.

Both terms of H commute with the square of the total spin, and H vanishes on the singlet, so I work in the triplet. There 3I₁ᶻI₂ᶻ − I₁·I₂ = (3/2)(Iᶻ)² − 1. In the Cartesian basis of spin 1, a real unit vector u satisfies (u·I)² = 1 − uuᵀ, and exp(−iφ e·I) is the rotation by φ about e. The dipolar term becomes ħD(P − 1/3), where P is the projector on the z direction and

D = 3b/2,   D/2π = 44.2 kHz.

Adding a multiple of the identity to H changes Ω₁ by a multiple of the identity and leaves each commutator in (3) unchanged. I use this freedom to replace P − 1/3 by P − 1/2. The eigenvalues of the dipolar term are then ±ħD/2, which is the smallest spectral norm that such a shift can give. I use the spectral norm from now on.

Next I pass to the interaction frame of the drive, which coincides with the rotating frame again after each cycle. I choose axes with the third along e and with z in the plane of the first and third. With φ = ωt,

A(t) = −iD(P(φ) − 1/2),   P(φ) = u(φ)u(φ)ᵀ,

u(φ) = (sin β cos φ, −sin β sin φ, cos β).

The norm is constant, k = D/2, so K(T) = DT/2. At the chosen β the mean of P over a cycle is 1/3 times the identity, so Ω₁(T) is a multiple of the identity and the dipolar dynamics over a full cycle lies in the higher terms.

To find κ, I define M(φ) = ∫₀^φ P(ψ) dψ, a real symmetric matrix. Then

[Ω₁, A] = −(D²/ω)[M, P],   2Kk = D²φ/(2ω).

With u = u(φ), the commutator is [M, P] = vuᵀ − uvᵀ, where v = Mu − (u·Mu)u is the part of Mu perpendicular to u. A matrix of this form has spectral norm |v|. The ratio in (7) is therefore ρ(φ) = 2|v|/φ.

The vector Mu is the integral over ψ, from 0 to φ, of u(φ − ψ) weighted by its overlap with u(φ). That overlap is cos²β + sin²β cos ψ = (1 + 2cos ψ)/3. I resolve the part of u(φ − ψ) perpendicular to u(φ) along the meridian and along the circle of latitude about e. With suitable orientations the two components are (√2/3)(cos ψ − 1) and √(2/3) sin ψ. Multiplying each by the overlap and integrating gives

v₁ = (√2/9) sin φ (cos φ − 1),

v₂ = (√6/9)(1 − cos φ)(2 + cos φ).

Adding the squares, I obtain

ρ(φ) = (2√2/9)(1 − cos φ) √(13 + 12cos φ + 2cos²φ) / φ.   (16)

This function vanishes at the start and at the end of the cycle. Maximising it numerically over the cycle gives φ = 1.46 rad and

κ = 0.725,   δ = 0.275.

Neither D nor ω appears in (16). The value of κ is set by the shape of the cycle, so I can vary T at fixed κ when I solve (15) for the cycle time.

As a check on the new bound I compute the second Magnus term directly. From (3),

Ω₂(T) = (D²/2ω²) ∫₀^(2π) [M, P] dφ.

The integral has −2π/3 in the first row and second column, +2π/3 in the transposed position, and zeros elsewhere. Since K(T) = πD/ω, this gives ‖Ω₂(T)‖ = K²/(3π) = 0.106 K². It lies below the new bound κK²/2 = 0.363 K², which in turn lies below the old bound K²/2.

7. The size of the correction

With the norm as the sole input, condition (1) guarantees convergence for cycle times below

T₀ = 2ξ/D = 7.82 μs.

With the first commutator taken from (16), the threshold rises by Cδ = 0.0875 to 1.174, and condition (15) guarantees convergence below

T₁ = 2(ξ + Cδ)/D = 8.45 μs.

The first correction adds 0.63 μs, or 8.0 percent. In terms of the drive, the precession frequency ω/2π above which these conditions guarantee convergence falls from 128 kHz to 118 kHz. A cycle of 8 μs, for instance, has K(T) = 1.111. It fails (1) and satisfies (15), which guarantees its convergence.

For the terms beyond first order I evaluate (14) at the same δ:

ξ₋ = 1.183,   ξ₊ = 1.193.

The cycle time 2ξ(δ)/D that belongs to the full equation (9) thus lies between 8.52 μs and 8.59 μs. The higher orders in δ together add between 0.0089 and 0.019 to the threshold, which is less than a third of the first correction.

Both T₀ and T₁ scale as r³/g², so the relative gain Cδ/ξ is independent of the assumed separation and g-factor. The gain in cycle time is smaller than the gain in the error bounds: by (10), the bound on each term beyond Ω₁ drops by at least 27.5 percent.

The correction does depend on the shape of the cycle. If the same pair is driven by instantaneous quarter-turn pulses that carry u from one Cartesian axis to another, k is still D/2 and (1) gives the same T₀. The three projectors on the axes commute, however, so κ = 0 and Ω = Ω₁ at any cycle time. Condition (1) is therefore sufficient without being necessary. For the continuous drive, too, T₁ is a guarantee of convergence, and it makes no claim of divergence for longer cycles. That guarantee rests on the model Hamiltonian of section 6, the spectral norm on the triplet, the computed κ for the bracket [Ω₁, A], and inequality (2) for all the other brackets.